**Free bond counts and bond-driven order in zinc-blende alloys**

With m cation and q anion species, fixed composition leaves (m−1)(q−1) nearest-neighbour bond counts free: none in a common-anion ternary, one in a quaternary A_xB_(1−x)C_yD_(1−y). Here p is the fraction of bonds that are A–C, and `delta` = e_AC + e_BD − e_AD − e_BC is the exchange energy per bond. The program asserts the number of free counts on explicit lattices, and the variance and sign of the response by full enumeration of a small crystal. It also asserts the pair-approximation formula for p and the entropy loss against fixed-composition Monte Carlo, and the stability matrix against finite differences. For Al0.3Ga0.7P0.4As0.6 at 900 K with an assumed `delta` of −0.05 eV, p rises from 0.120 in the random alloy to 0.153. A Keating strain model changes the excess p − xy by a few per cent at most, and the sampling noise leaves neither the sign nor the size of the change resolved. The same strain lowers the share of P–P second neighbours in ternary GaPAs, although its nearest-neighbour bond counts are fixed.

## Check in Python

```python
"""
Result under test: on a zinc-blende lattice, composition leaves (m-1)(q-1) free
nearest-neighbour bond counts for m cation and q anion species: none for a
common-anion ternary, one for a quaternary A_x B_(1-x) C_y D_(1-y).
p      : fraction of all bonds that are A-C (random alloy: x*y)
delta  : e_AC + e_BD - e_AD - e_BC, exchange energy per bond (eV)
theta  : delta / kT
Pair approximation: p(1-x-y+p) / ((x-p)(y-p)) = exp(-theta).
Example: A = Al, B = Ga, C = P, D = As, with assumed round parameters.
"""
import itertools
import math
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.optimize import brentq, minimize_scalar

KB = k_joule / charge
rng = np.random.default_rng(20)


def neighbours(L):
    """Anions around each cation and cations around each anion, shape (4, L^3)."""
    n = np.array(list(itertools.product(range(L), repeat=3)))
    steps = np.vstack([np.zeros(3, int), np.eye(3, dtype=int)])

    def index(c):
        c = c % L
        return (c[:, 0] * L + c[:, 1]) * L + c[:, 2]
    return (np.array([index(n - s) for s in steps]),
            np.array([index(n + s) for s in steps]))


def adjacency(L):
    anions, _ = neighbours(L)
    C = np.zeros((L**3, L**3))
    for row in anions:
        C[np.arange(L**3), row] = 1
    return C


def pair_p(x, y, theta):
    K = math.exp(-theta)
    b = 1 + (K - 1) * (x + y)
    return 2 * K * x * y / (b + math.sqrt(b * b - 4 * K * (K - 1) * x * y))


def fractions(x, y, p):
    return np.array([p, x - p, y - p, 1 - x - y + p])


def site_sum(x):
    return x * math.log(x) + (1 - x) * math.log(1 - x)


def free_energy(x, y, p, theta):
    """Pair-approximation free energy per cation, divided by kT."""
    f = fractions(x, y, p)
    return (4 * (theta * p + np.sum(f * np.log(f)))
            - 3 * (site_sum(x) + site_sum(y)))


def correlation(x, y, theta):
    return ((pair_p(x, y, theta) - x * y)
            / math.sqrt(x * (1 - x) * y * (1 - y)))


# ---- number of free bond counts, measured on explicit random arrangements
anions4, cations4 = neighbours(4)
N4 = 64
free_counts = {}
for cat_numbers, an_numbers in [((20, 44), (64,)), ((20, 14, 30), (64,)),
                                ((20, 44), (25, 39)),
                                ((20, 14, 30), (25, 39))]:
    m, q = len(cat_numbers), len(an_numbers)
    cat = np.repeat(np.arange(m), cat_numbers)
    an = np.repeat(np.arange(q), an_numbers)
    seen = []
    for _ in range(40):
        c, a = rng.permutation(cat), rng.permutation(an)
        seen.append(np.bincount((c * q + a[anions4]).ravel(),
                                minlength=m * q))
    seen = np.array(seen)
    free_counts[m, q] = np.linalg.matrix_rank(seen - seen[0])
    assert free_counts[m, q] == (m - 1) * (q - 1)
    if q == 1:
        assert np.all(seen == 4 * np.array(cat_numbers))

# ---- total bond energy depends on arrangement only through p * delta
for _ in range(10):
    e_bond = rng.normal(size=(2, 2))
    s = rng.permutation(np.arange(N4) < 20).astype(int)
    t = rng.permutation(np.arange(N4) < 25).astype(int)
    direct = e_bond[1 - s, 1 - t[anions4]].sum()
    xs, ys = 20 / N4, 25 / N4
    ps = (s * t[anions4]).sum() / (4 * N4)
    exchange = e_bond[0, 0] + e_bond[1, 1] - e_bond[0, 1] - e_bond[1, 0]
    formula = 4 * N4 * (xs * e_bond[0, 1] + ys * e_bond[1, 0]
                        + (1 - xs - ys) * e_bond[1, 1] + ps * exchange)
    assert abs(direct - formula) < 1e-9

# ---- example parameters (assumed sizes)
x, y, delta, T = 0.3, 0.4, -0.05, 900.0
theta = delta / (KB * T)
L, N = 10, 1000
anions, cations = neighbours(L)

# ---- both ends of the allowed range of p are reached by layered arrangements
layer = np.arange(N) // L**2
s = (layer >= 1) & (layer <= 3)
ends = []
for t in ((layer >= 5) & (layer <= 8), layer <= 3):
    assert s.sum() == 300 and t.sum() == 400
    ends.append((s * t[anions]).sum() / (4 * N))
assert np.allclose(ends, [max(0, x + y - 1), min(x, y)])

# ---- exact enumeration: variance, response, and sign of the order
C2 = adjacency(2)
S = np.array([[i in c for i in range(8)]
              for c in itertools.combinations(range(8), 3)], float)
U = np.array([[i in c for i in range(8)]
              for c in itertools.combinations(range(8), 4)], float)
ac_bonds = (S @ C2 @ U.T).ravel()


def exact_moments(th):
    w = np.exp(-th * ac_bonds)
    w /= w.sum()
    mean = w @ ac_bonds
    return mean, w @ (ac_bonds - mean)**2


def random_variance(n, xa, yc):
    return (4 * n * xa * (1 - xa) * yc * (1 - yc)
            * (1 - 4 / n) * (n / (n - 1))**2)


assert abs(exact_moments(0)[1] - random_variance(8, 3 / 8, 1 / 2)) < 1e-10
assert abs(exact_moments(0)[0] / 32 - 3 / 16) < 1e-12
for th in (-0.6, 0.6):
    slope = (exact_moments(th + 1e-4)[0] - exact_moments(th - 1e-4)[0]) / 2e-4
    assert abs(slope + exact_moments(th)[1]) < 1e-5
assert exact_moments(-0.6)[0] > exact_moments(0)[0] > exact_moments(0.6)[0]


# ---- Monte Carlo at fixed composition; swaps on one sublattice at a time
def monte_carlo_p(th, sweeps, warmup=300):
    s = rng.permutation(np.arange(N) < 300).astype(int)
    t = rng.permutation(np.arange(N) < 400).astype(int)
    total = 0
    for sweep in range(sweeps + warmup):
        for own, other, near in ((s, t, anions), (t, s, cations)):
            field = other[near].sum(axis=0)
            order = rng.permutation(N)
            a, b = order[:N // 2], order[N // 2:]
            mixed = own[a] != own[b]
            a, b = a[mixed], b[mixed]
            chance = 1 / (1 + np.exp(th * (field[a] - field[b])))
            pick = rng.random(a.size) < chance
            own[a], own[b] = pick, ~pick
        if sweep >= warmup:
            total += t @ field
    return total / (4 * N * sweeps)


p_eq = pair_p(x, y, theta)
p_mc = monte_carlo_p(theta, 12000)
p_opposite = pair_p(x, y, -theta)
p_opposite_mc = monte_carlo_p(-theta, 6000)
# tolerance: sampling noise near 1e-4 plus finite-crystal shift near 1e-4
assert abs(p_mc - p_eq) < 5e-4
assert abs(p_opposite_mc - p_opposite) < 6e-4
assert p_mc > x * y > p_opposite_mc
best = minimize_scalar(lambda p: free_energy(x, y, p, theta),
                       bounds=(1e-6, x - 1e-6), method="bounded",
                       options={"xatol": 1e-10})
assert abs(best.x - p_eq) < 1e-6

# ---- entropy loss: bond mutual information against thermodynamic integration
random_f = fractions(x, y, x * y)
equil_f = fractions(x, y, p_eq)
entropy_loss = 4 * np.sum(equil_f * np.log(equil_f / random_f))
nodes, weights = np.polynomial.legendre.leggauss(4)
integral = sum(0.5 * w * monte_carlo_p(theta * (1 + z) / 2, 5000)
               for z, w in zip(nodes, weights))
entropy_loss_mc = -4 * theta * (p_mc - integral)
assert abs(entropy_loss_mc - entropy_loss) < 1.5e-3

# ---- stability: numerical Hessian against the covariance formula
def relaxed_f(a, b):
    return free_energy(a, b, pair_p(a, b, theta), theta)


h = 1e-3
f0 = relaxed_f(x, y)
hxx = (relaxed_f(x + h, y) + relaxed_f(x - h, y) - 2 * f0) / h**2
hyy = (relaxed_f(x, y + h) + relaxed_f(x, y - h) - 2 * f0) / h**2
hxy = (relaxed_f(x + h, y + h) + relaxed_f(x - h, y - h)
       - relaxed_f(x + h, y - h) - relaxed_f(x - h, y + h)) / (4 * h**2)
va, vb, cov = x * (1 - x), y * (1 - y), p_eq - x * y
hessian = (4 * np.linalg.inv([[va, cov], [cov, vb]])
           - 3 * np.diag([1 / va, 1 / vb]))
assert np.allclose([[hxx, hxy], [hxy, hyy]], hessian, rtol=3e-4)


def spinodal(a, b):
    return brentq(lambda temp: 3 * abs(correlation(a, b, delta / (KB * temp)))
                  - 1, 100, 900)


T_spinodal, T_critical = spinodal(x, y), spinodal(0.5, 0.5)
assert abs(T_critical - abs(delta) / (2 * KB * math.log(2))) < 1e-6
grid = np.linspace(0.01, 0.99, 99)
r_max = max(abs(correlation(a, b, theta)) for a in grid for b in grid)
assert r_max < 1 / 3

# ---- neglected strain: Keating force field, relaxed in harmonic order
alpha, beta, d = 40.0, 9.0, 0.24          # N/m, N/m, nm
al_size, p_size = 0.0004, -0.009          # bond-length changes, nm
to_ev = 1e-18 / charge                    # N/m * nm^2 in eV
unit = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 3**0.5
n_bonds, n_dof = 4 * N4, 6 * N4 + 9
stretch = np.zeros((n_bonds, 3, n_dof))
size_map = np.zeros((n_bonds, 2 * N4))
for k in range(4):
    for i in range(N4):
        bond, j = k * N4 + i, anions4[k, i]
        for axis in range(3):
            stretch[bond, axis, 3 * i + axis] = -1
            stretch[bond, axis, 3 * (N4 + j) + axis] = 1
            start = 6 * N4 + 3 * axis
            stretch[bond, axis, start:start + 3] = unit[k]
        size_map[bond, i], size_map[bond, N4 + j] = al_size, p_size
angles = []
for i in range(N4):
    for k, l in itertools.combinations(range(4), 2):
        angles.append((k * N4 + i, l * N4 + i, k, l))
        angles.append((k * N4 + cations4[k, i], l * N4 + cations4[l, i], k, l))
rows = [math.sqrt(3 * alpha) * unit[b // N4] @ stretch[b]
        for b in range(n_bonds)]
rows += [math.sqrt(0.75 * beta) * (unit[k] @ stretch[b2]
                                 + unit[l] @ stretch[b1])
         for b1, b2, k, l in angles]
design = np.array(rows)
target = np.zeros((len(rows), n_bonds))
target[:n_bonds] = math.sqrt(3 * alpha) * np.eye(n_bonds)
for row, (b1, b2, k, l) in enumerate(angles, n_bonds):
    target[row, [b1, b2]] = -math.sqrt(0.75 * beta) / 3
left, sing, right = np.linalg.svd(design, full_matrices=False)
keep = sing > 1e-8 * sing[0]
left, sing, right = left[:, keep], sing[keep], right[keep]
residual = target - left @ (left.T @ target)
strain_pairs = to_ev * size_map.T @ (residual.T @ residual) @ size_map


def keating(dof, change):
    """Full anharmonic Keating energy in eV from actual bond vectors."""
    r = d * np.repeat(unit, N4, axis=0) + stretch @ dof
    natural = d + change
    b1, b2 = np.array(angles)[:, :2].T
    radial = np.sum(r * r, axis=1) - natural**2
    bend = np.sum(r[b1] * r[b2], axis=1) + natural[b1] * natural[b2] / 3
    return to_ev * 3 / (8 * d * d) * (alpha * radial @ radial
                                     + beta * bend @ bend)


occupation = np.concatenate([rng.permutation(np.arange(N4) < 19),
                             rng.permutation(np.arange(N4) < 26)]).astype(float)
scale = 1e-3                              # small mismatch: harmonic limit
change = scale * size_map @ occupation
relaxed = right.T @ ((left.T @ (target @ change)) / sing)
harmonic = 0.5 * scale**2 * occupation @ strain_pairs @ occupation
full = keating(relaxed, change)
assert abs(full / harmonic - 1) < 0.01
for _ in range(5):
    assert keating(relaxed + 1e-6 * rng.normal(size=n_dof), change) > full

C4 = adjacency(4)
anion_pairs = C4.T @ C4 - 4 * np.eye(N4)
bond_pairs = delta * np.block([[np.zeros((N4, N4)), C4],
                               [C4.T, np.zeros((N4, N4))]])


def small_cell(H, n_al, n_p, steps=200000):
    """Means and standard errors of the Al-P bond and P-P pair fractions."""
    o = np.zeros(2 * N4)
    active = []
    for first, number in ((0, n_al), (N4, n_p)):
        sites = (first + rng.permutation(N4)).tolist()
        o[sites[:number]] = 1
        if number:
            active.append((sites[:number], sites[number:]))
    g = H @ o
    draws = rng.random((steps, 3)).tolist()
    samples = []
    for step, (r1, r2, r3) in enumerate(draws):
        full_sites, empty_sites = active[step % len(active)]
        a, b = int(r1 * len(full_sites)), int(r2 * len(empty_sites))
        i, j = full_sites[a], empty_sites[b]
        cost = g[j] - g[i] + 0.5 * (H[i, i] + H[j, j]) - H[i, j]
        if cost <= 0 or r3 < math.exp(-cost / (KB * T)):
            full_sites[a], empty_sites[b] = j, i
            o[i], o[j] = 0, 1
            g += H[j] - H[i]
        if step >= 4000 and step % 20 == 0:
            t = o[N4:]
            samples.append((o[:N4] @ C4 @ t / (4 * N4),
                            t @ anion_pairs @ t / (12 * N4)))
    blocks = np.array([b.mean(axis=0)
                       for b in np.array_split(np.array(samples), 20)])
    return blocks.mean(axis=0), blocks.std(axis=0, ddof=1) / math.sqrt(20)


x4, y4 = 19 / N4, 26 / N4
plain, plain_err = small_cell(bond_pairs, 19, 26)
strained, strained_err = small_cell(bond_pairs + strain_pairs, 19, 26)
ternary, ternary_err = small_cell(strain_pairs, 0, 26)
plain_shift, strained_shift = plain[0] - x4 * y4, strained[0] - x4 * y4
finite = (1 - 4 / N4) * (N4 / (N4 - 1))**2
# tolerance: sampling noise and higher-order finite-cell terms
assert abs(plain_shift - finite * (pair_p(x4, y4, theta) - x4 * y4)) < 2e-3
assert strained_shift > 5 * strained_err[0]
pp_random = 26 * 25 / (N4 * (N4 - 1))
assert abs(ternary[1] - pp_random) > 4 * ternary_err[1]

# ---- printed numbers
antisite_cost = 2.0
print(f"Free bond counts, ternary (2 cations, 1 anion): {free_counts[2, 1]}")
print(f"Free bond counts, quaternary (3 cations, 1 anion): {free_counts[3, 1]}")
print(f"Free bond counts, quaternary (2 cations, 2 anions): {free_counts[2, 2]}")
print(f"Free bond counts, 3 cations and 2 anions: {free_counts[3, 2]}")
print(f"Al fraction x = {x}, P fraction y = {y}")
print(f"Exchange energy delta = {delta} eV per bond (assumed)")
print(f"Growth temperature = {T:.0f} K, kT = {KB*T:.5f} eV")
print(f"delta/kT = {theta:.4f}, K = {math.exp(-theta):.4f}")
print(f"Ternary AlGaAs at same x: Al-As {4*x:.3f}, Ga-As {4*(1-x):.3f} bonds/cation")
print(f"Allowed p, reached by layers: {ends[0]:.3f} to {ends[1]:.3f}")
print(f"Al-P bond fraction, random = {x*y:.5f}")
print(f"Al-P bond fraction, pair formula = {p_eq:.5f}")
print(f"Al-P bond fraction, Monte Carlo (2000 atoms) = {p_mc:.5f}")
print(f"Opposite sign of delta: formula {p_opposite:.5f}, Monte Carlo {p_opposite_mc:.5f}")
for name, fr, fe in zip(("Al-P", "Al-As", "Ga-P", "Ga-As"), random_f, equil_f):
    print(f"{name} bonds per cation: random {4*fr:.4f}, equilibrium {4*fe:.4f}")
print(f"P share of neighbours of Al = {p_eq/x:.4f} (random {y:.4f})")
print(f"P share of neighbours of Ga = {(y-p_eq)/(1-x):.4f}")
print(f"Short-range order 1-p/(xy) = {1-p_eq/(x*y):.4f}")
print(f"Bond energy change = {4*delta*(p_eq-x*y):.6f} eV per cation")
print(f"Entropy loss, formula = {entropy_loss:.5f} k per cation")
print(f"Entropy loss, Monte Carlo = {entropy_loss_mc:.5f} k per cation")
for factor in (0.5, 1.5):
    print(f"p for delta = {factor*delta:.3f} eV: {pair_p(x, y, factor*theta):.5f}")
print(f"Bond correlation r = {correlation(x, y, theta):.4f} (limit {1/3:.4f})")
print(f"Largest |r| over all compositions at growth = {r_max:.4f}")
print(f"Spinodal temperature at x, y (pair approximation) = {T_spinodal:.1f} K")
print(f"Critical temperature at x = y = 1/2 (pair approximation): {T_critical:.1f} K")
print(f"Keating stiffnesses (rough): {alpha:.0f} and {beta:.0f} N/m; bond {d} nm")
print(f"Bond-length changes (rough): Al for Ga {al_size} nm, P for As {p_size} nm")
print(f"128-atom cell: x = {x4:.5f}, y = {y4:.5f}")
print(f"p - xy without strain = {plain_shift:.5f} +/- {plain_err[0]:.5f}")
print(f"p - xy with strain = {strained_shift:.5f} +/- {strained_err[0]:.5f}")
print(f"Change of p - xy by strain (not resolved from noise) = {100*(strained_shift/plain_shift-1):.1f} %")
print(f"Ternary GaPAs P-P second-neighbour fraction, random = {pp_random:.5f}")
print(f"Same with strain (this cell, sampling error only) = {ternary[1]:.5f} +/- {ternary_err[1]:.5f}")
print(f"Antisite Boltzmann factor for rough cost {antisite_cost} eV = "
      f"{math.exp(-antisite_cost/(KB*T)):.1e}")
print("no test failed")
```

It prints:

```
Free bond counts, ternary (2 cations, 1 anion): 0
Free bond counts, quaternary (3 cations, 1 anion): 0
Free bond counts, quaternary (2 cations, 2 anions): 1
Free bond counts, 3 cations and 2 anions: 2
Al fraction x = 0.3, P fraction y = 0.4
Exchange energy delta = -0.05 eV per bond (assumed)
Growth temperature = 900 K, kT = 0.07756 eV
delta/kT = -0.6447, K = 1.9054
Ternary AlGaAs at same x: Al-As 1.200, Ga-As 2.800 bonds/cation
Allowed p, reached by layers: 0.000 to 0.300
Al-P bond fraction, random = 0.12000
Al-P bond fraction, pair formula = 0.15291
Al-P bond fraction, Monte Carlo (2000 atoms) = 0.15288
Opposite sign of delta: formula 0.08876, Monte Carlo 0.08873
Al-P bonds per cation: random 0.4800, equilibrium 0.6116
Al-As bonds per cation: random 0.7200, equilibrium 0.5884
Ga-P bonds per cation: random 1.1200, equilibrium 0.9884
Ga-As bonds per cation: random 1.6800, equilibrium 1.8116
P share of neighbours of Al = 0.5097 (random 0.4000)
P share of neighbours of Ga = 0.3530
Short-range order 1-p/(xy) = -0.2742
Bond energy change = -0.006581 eV per cation
Entropy loss, formula = 0.04252 k per cation
Entropy loss, Monte Carlo = 0.04239 k per cation
p for delta = -0.025 eV: 0.13640
p for delta = -0.075 eV: 0.16921
Bond correlation r = 0.1466 (limit 0.3333)
Largest |r| over all compositions at growth = 0.1598
Spinodal temperature at x, y (pair approximation) = 387.6 K
Critical temperature at x = y = 1/2 (pair approximation): 418.5 K
Keating stiffnesses (rough): 40 and 9 N/m; bond 0.24 nm
Bond-length changes (rough): Al for Ga 0.0004 nm, P for As -0.009 nm
128-atom cell: x = 0.29688, y = 0.40625
p - xy without strain = 0.03173 +/- 0.00022
p - xy with strain = 0.03099 +/- 0.00023
Change of p - xy by strain (not resolved from noise) = -2.3 %
Ternary GaPAs P-P second-neighbour fraction, random = 0.16121
Same with strain (this cell, sampling error only) = 0.15805 +/- 0.00009
Antisite Boltzmann factor for rough cost 2.0 eV = 6.3e-12
no test failed
```
